\section*{Dopant Chemical Potential Above the Precipitation Limit: A Gibbs–Thomson Estimate}

\section*{Problem}

In a defect calculation the chemical potential $\mu_D$ of a dopant can be capped at the value where a competing bulk phase would precipitate. A precipitate that has just formed is not bulk: it may have a radius of only about a nanometre, and it carries the cost of its interface.

A shallow acceptor $D$ in GaAs can precipitate as an arsenide $DX$, with $X=\mathrm{As}$. The interface energy is $\gamma=2~\mathrm{eV/nm^2}$, the precipitate volume per dopant atom is $v=0.04~\mathrm{nm^3}$, and the temperature is $900~\mathrm K$, so that $k_BT=0.07756~\mathrm{eV}$. At the bulk limit the dopant density is $c_0=10^{17}~\mathrm{cm^{-3}}$.

\begin{enumerate}
\item By how much can $\mu_D$ exceed its bulk limit before spherical precipitates of radius 1, 2 or 5 nm grow?
\item If no precipitates are present, what excess can a film of area $1~\mathrm{cm^2}$ and thickness $1~\mu\mathrm m$ hold for one hour? What changes at a planar defect?
\item By what factor does the excess raise the dopant density?
\end{enumerate}

The formulas hold in atomic units with $k_B$ kept; numbers are in nm, eV and K.

\section*{Solution}

\subsection*{The bulk limit and the driving force}

Let $g(DX)$ be the free energy of bulk $DX$ per formula unit. At fixed $\mu_X$, bulk coexistence requires
\begin{equation}
\mu_D^{\rm bulk}=g(DX)-\mu_X,\qquad
\Delta\mu\equiv\mu_D-\mu_D^{\rm bulk}.
\end{equation}
Suppose that $N$ formula units form inside the host and displace $M$ host pairs, which return to their reservoirs. Apart from the interface, the change in free energy is
\begin{align}
\Delta\Omega_{\rm bulk}
&=N\,[g(DX)-\mu_D-\mu_X]
-M\,[g(\mathrm{GaAs})-\mu_{\rm Ga}-\mu_{\rm As}]\notag\\
&=-N\Delta\mu .
\end{align}
The second bracket vanishes because the host is in equilibrium with its own reservoirs. The gain is therefore $\Delta\mu$ per dopant atom, whatever the value of $M$. This assumes negligible external pressure and enough transport of host atoms to leave the precipitate free of stress. The potential $\mu_D$ is that of a neutral atom: a negative acceptor enters the precipitate together with a hole.

\subsection*{A sphere of given radius}

A sphere contains $N=4\pi r^3/(3v)$ dopant atoms. With an isotropic, constant $\gamma$, its work of formation is
\begin{equation}
W(r)=-\frac{4\pi r^3}{3v}\Delta\mu+4\pi r^2\gamma .
\label{work}
\end{equation}
At an extremum with $r>0$,
\begin{equation}
0=\frac{dW}{dr}=-\frac{4\pi r^2}{v}\Delta\mu+8\pi r\gamma
\quad\Longrightarrow\quad
\boxed{\Delta\mu=\frac{2\gamma v}{r}} .
\label{gt}
\end{equation}
The second derivative there is
\begin{equation}
\frac{d^2W}{dr^2}=-\frac{8\pi r}{v}\,\frac{2\gamma v}{r}+8\pi\gamma=-8\pi\gamma<0 ,
\end{equation}
so the equilibrium is unstable. At a given $\Delta\mu$, smaller precipitates lower their free energy by dissolving and larger ones by growing. If the largest precipitate present has radius $R$, none grows on average while $\Delta\mu<2\gamma v/R$. Thermal fluctuations blur this limit. Near its maximum, $W$ drops by $k_BT$ over a distance $(k_BT/4\pi\gamma)^{1/2}$, here 0.06 nm, so a precipitate only one or two such widths below the critical radius may still grow. This is a kinetic allowance. The bulk limit remains the condition for true equilibrium, and it is recovered as $R\to\infty$.

Inserting (\ref{gt}) into (\ref{work}) gives the height of the barrier at the critical radius $r^*$:
\begin{equation}
W^*=-\frac{4\pi r^{*3}}{3v}\frac{2\gamma v}{r^*}+4\pi r^{*2}\gamma
=\left(4-\frac83\right)\pi\gamma r^{*2}
=\frac{4\pi}{3}\gamma r^{*2}.
\label{barrier}
\end{equation}

For the given material parameters,
\begin{equation}
2\gamma v=2(2)(0.04)=0.160~\mathrm{eV\,nm}=1.60~\mathrm{eV\,\mathring{A}} .
\end{equation}
A radius of 1 nm thus allows 0.16 eV. Its barrier is $(4\pi/3)(2)(1)^2=8.38$ eV, or $108\,k_BT$. A nucleus of this size would hardly arise by a thermal fluctuation, so the 0.16 eV applies when precipitates of 1 nm are already there. If none are there, the waiting time decides.

\subsection*{No precipitates at the start}

Let $\Gamma$ be the jump rate of a dopant atom, $V$ the film volume and $t$ the holding time. Estimate the nucleation rate per volume as $c_0\Gamma e^{-W^*/k_BT}$. The expected number of nuclei reaches one when
\begin{equation}
c_0\Gamma Vt\,e^{-W^*/k_BT}=1
\quad\Longrightarrow\quad
W^*=Lk_BT,\qquad L=\ln(c_0\Gamma Vt).
\end{equation}
Equation (\ref{barrier}) then fixes the radius, and (\ref{gt}) the excess:
\begin{align}
r^*&=\left(\frac{3Lk_BT}{4\pi\gamma}\right)^{1/2},\\
\Delta\mu_{\rm hold}&=\frac{2\gamma v}{r^*}
=\left(4\gamma^2v^2\,\frac{4\pi\gamma}{3Lk_BT}\right)^{1/2}
=\left(\frac{16\pi\gamma^3v^2}{3Lk_BT}\right)^{1/2}.
\label{hold}
\end{align}

Take an attempt rate of $10^{13}~\mathrm{s^{-1}}$ and a migration barrier of 1.5 eV, both round choices. Then $\Gamma=10^{13}e^{-1.5/0.07756}=3.98\times10^4~\mathrm{s^{-1}}$. With $c_0=10^{-4}~\mathrm{nm^{-3}}$ and $V=10^{17}~\mathrm{nm^3}$,
\begin{equation}
L=\ln\!\left[(10^{-4})(3.98\times10^4)(10^{17})(3600)\right]=48.7 .
\end{equation}
The allowed barrier is $Lk_BT=3.78$ eV, and
\begin{equation}
r^*=\left[\frac{3(3.78)}{4\pi(2)}\right]^{1/2}=0.67~\mathrm{nm},\qquad
\Delta\mu_{\rm hold}=\frac{0.160}{0.672}=0.24~\mathrm{eV}.
\end{equation}
The nucleus holds about 32 dopant atoms, so a continuum interface energy is already a rough description of it. The criterion is also strict: it marks the first nucleus in the whole film, which by itself takes up only a tiny part of the dopant.

The simple prefactor can be replaced by the steady flow through all cluster sizes. Let $f_n$ be the density of clusters with $n$ dopants, $N_n=e^{-W_n/k_BT}/v_h$ its equilibrium value, and $v_h=0.045~\mathrm{nm^3}$ the volume of a host pair. With attachment rate $\beta_n$ and detachment rate $\alpha_n$, the steady flow is $J=\beta_nf_n-\alpha_{n+1}f_{n+1}$. Detailed balance, $\beta_nN_n=\alpha_{n+1}N_{n+1}$, turns this into
\begin{equation}
\frac{J}{\beta_nN_n}=\frac{f_n}{N_n}-\frac{f_{n+1}}{N_{n+1}}
\quad\Longrightarrow\quad
J=\left[\sum_n\frac1{\beta_nN_n}\right]^{-1}.
\end{equation}
The sum over $n$ telescopes to one because $f_n/N_n$ is one for the smallest clusters and zero for very large ones. Let $A_n$ be the cluster area. Each of the $A_n/v_h^{2/3}$ surface sites has a dopant neighbour with probability $cv_h$, so $\beta_n=\Gamma cv_hA_n/v_h^{2/3}$. With $c$ taken at the raised chemical potential, $JVt=1$ gives 0.232 eV, against 0.238 eV from (\ref{hold}). The continuum $N_1$ is only about half of $c$ here; normalising the distribution so that $N_1=c$ gives 0.230 eV. The prefactor matters little because it enters through a logarithm.

\subsection*{A planar defect}

Let the precipitate be a spherical cap on one side of a planar defect that stays flat, with contact angle $\theta$ and $q=\cos\theta$. Its volume is
\begin{equation}
V_{\rm cap}=\frac{\pi r^3}{3}(2+q)(1-q)^2=f\,\frac{4\pi r^3}{3},
\qquad f=\frac{(2+q)(1-q)^2}{4}.
\end{equation}
The curved area is $2\pi r^2(1-q)$ and the base area is $\pi r^2(1-q^2)$. Force balance along the plane at the rim makes the cost of replacing the defect at the base $-\gamma q$ per area. The total interface cost is
\begin{align}
\pi r^2\gamma\,[2(1-q)-q(1-q^2)]
&=\pi r^2\gamma(1-q)(2-q-q^2)\notag\\
&=\pi r^2\gamma(1-q)^2(2+q)=f\,4\pi r^2\gamma .
\end{align}
Both terms of $W$ carry the same factor $f$. Equation (\ref{gt}) is therefore unchanged, with $r$ now the radius of curvature, while the barrier becomes $fW^*$. Setting $fW^*=Lk_BT$ multiplies $\Delta\mu_{\rm hold}$ by $\sqrt f$ at fixed $L$.

For $\theta=60^\circ$, $f=(2.5)(0.5)^2/4=0.156$. The excess falls to $0.238\sqrt{0.156}=0.094$ eV, with a radius of curvature of 1.7 nm. One defect plane parallel to the film offers fewer sites than the film volume, by a factor of about $v_h^{1/3}/(1000~\mathrm{nm})=3.6\times10^{-4}$. This lowers $L$ by 7.9 and raises the estimate to about 0.10 eV. This defect still removes more than half of the allowance.

The result depends on the assumed angle and shape. If the base has the same interface energy $\gamma$ as the curved surface, force balance requires a defect energy of $\gamma(1+q)=3~\mathrm{eV/nm^2}$, or $0.48~\mathrm{J/m^2}$. A defect of lower energy gives a larger angle and a smaller reduction. At a grain boundary the precipitate can instead be a symmetric lens with a cap on each side. Volume and interface cost then both double, so $f$ is replaced by $2f$, and force balance now reads $2\gamma q$ for the defect energy. A lens at $60^\circ$ belongs to a defect energy of only $2~\mathrm{eV/nm^2}$ and gives about 0.15 eV. At the $3~\mathrm{eV/nm^2}$ of the cap above, the lens has $q=0.75$, an angle of $41^\circ$ and $2f=0.086$, and the excess is about 0.08 eV. At equal defect energy the lens is thus the easier nucleus, and the one-sided cap applies only when growth into the other side is prevented.

\subsection*{Dopant density}

A negative acceptor on a Ga site takes one electron from the Fermi level $E_F$. Its formation energy contains $-\mu_D-E_F$, so in the dilute limit $c\propto e^{x}e^{E_F/k_BT}$, with $x=\Delta\mu/k_BT$. If other dopants hold $E_F$ fixed, the density grows by $e^x$.

If this acceptor itself sets the Fermi level, the added holes oppose further doping. For nondegenerate carriers the hole density $p$ is proportional to $e^{-E_F/k_BT}$, and therefore
\begin{equation}
c=\frac{A e^x}{p},\qquad A=c_0p_0,
\end{equation}
where $p_0$ is the hole density at the bulk limit. Neutrality reads $p=c+n_i^2/p$, with $n_i$ the intrinsic carrier density. Multiplying by $p$ and using $cp=Ae^x$,
\begin{equation}
p^2=n_i^2+Ae^x
\quad\Longrightarrow\quad
c=\frac{Ae^x}{\sqrt{n_i^2+Ae^x}} .
\label{conc}
\end{equation}
At $x=0$, neutrality is $p_0^2-c_0p_0-n_i^2=0$, whose positive root is
\begin{equation}
p_0=\frac{c_0+\sqrt{c_0^2+4n_i^2}}{2}.
\end{equation}
There are two limits. If $Ae^x\ll n_i^2$, then $c\simeq Ae^x/n_i$ and the gain is $e^x$. If $A\gg n_i^2$, then $c\simeq\sqrt A\,e^{x/2}$ and the gain is $e^{x/2}$.

For a gap of 1.1 eV and band densities of states $N_c=2\times10^{18}$ and $N_v=4\times10^{19}~\mathrm{cm^{-3}}$,
\begin{equation}
n_i=\sqrt{N_cN_v}\,e^{-1.1/(2\times0.07756)}=7.4\times10^{15}~\mathrm{cm^{-3}} .
\end{equation}
This is well below $c_0$, so the second limit applies. At 1 nm, $e^x=7.87$, but the density rises by 2.81, to $2.8\times10^{17}~\mathrm{cm^{-3}}$. At the 0.238 eV of the film without nuclei, the factor is 4.7.

\subsection*{Table of cases}

The last two columns give $c/c_0$ at fixed Fermi level and with neutrality.

\begin{center}
\begin{tabular}{cccccc}
\hline
$r$ (nm) & $\Delta\mu$ (eV) & $N$ & $W^*/k_BT$ & fixed $E_F$ & neutral\\
\hline
1 & 0.160 & 105 & 108 & 7.87 & 2.81\\
2 & 0.080 & 838 & 432 & 2.81 & 1.68\\
5 & 0.032 & 13090 & 2700 & 1.51 & 1.23\\
\hline
\end{tabular}
\end{center}

The excess falls as $1/r$ while the barrier rises as $r^2$. Growth from 1 to 5 nm thus removes four fifths of the allowance. The barriers belong to homogeneous nucleation; all three exceed $L=48.7$, so precipitates of these critical sizes would have to come from defects or from an earlier stage of processing.

\section*{What the estimate leaves out}

\paragraph{Shape.} For a cube with distance $h$ from centre to face and equal $\gamma$ on all faces, $W=-8h^3\Delta\mu/v+24h^2\gamma$. Setting $dW/dh=0$ gives $\Delta\mu=2\gamma v/h$. Equal volume means $8h^3=4\pi r^3/3$, so the cube's excess is larger by $r/h=(6/\pi)^{1/3}=1.24$. At the volume of the 1 nm sphere it is 0.20 eV.

\paragraph{Curvature.} Let $\gamma(r)=\gamma(1-2\delta/r)$. The interface term in $W$ becomes $4\pi\gamma(r^2-2\delta r)$, and its extremum condition is
\begin{equation}
\frac{4\pi r^2}{v}\Delta\mu=8\pi\gamma(r-\delta)
\quad\Longrightarrow\quad
\Delta\mu=\frac{2\gamma v}{r}\left(1-\frac{\delta}{r}\right).
\end{equation}
For an assumed $\delta=0.1$ nm, the 1 nm value falls from 0.160 to 0.144 eV. A negative $\delta$ would raise it.

\paragraph{Strain.} If each formula unit replaces one host pair coherently, the linear misfit is $\varepsilon=(0.040/0.045)^{1/3}-1=-3.85\%$. Take equal isotropic elastic constants in both phases, with bulk modulus $K$, shear modulus $G$ and Poisson ratio $\nu$. The displacement is $ar$ inside a sphere of radius $R$ and $aR^3/r^2$ outside. The outer strains, $-2aR^3/r^3$ radially and $aR^3/r^3$ in two transverse directions, have zero trace and energy density $6Ga^2R^6/r^6$. Integrated from $R$ outwards, this gives $6Ga^2$ per precipitate volume. The elastic energy per precipitate volume is then
\begin{equation}
e=\frac{9K}{2}(a-\varepsilon)^2+6Ga^2 .
\end{equation}
Its minimum is at $a=3K\varepsilon/(3K+4G)$. Substitution, with $3K=2G(1+\nu)/(1-2\nu)$, yields
\begin{equation}
e=\frac{18KG}{3K+4G}\,\varepsilon^2=\frac{2G(1+\nu)}{1-\nu}\,\varepsilon^2 .
\end{equation}
This adds $ve$ to $\Delta\mu$ at every radius, because it is a cost per volume. With $G=200~\mathrm{eV/nm^3}$ and $\nu=0.30$, the addition is 0.044 eV. Using the host pair volume in place of $v$ would give 0.050 eV; linear elasticity does not resolve this difference. It disappears if host atoms move away or arrive so as to relieve the misfit.

\paragraph{Carriers.} Fermi--Dirac statistics change the gain at 1 nm from 2.812 to 2.810. Adding neutral acceptors, for a level 0.03 eV above the valence band with degeneracy factor 4, gives a gain in total dopant density of 2.88.

\section*{Comparison with real GaAs}

The pair volume, gap and densities of states are rough values for GaAs near 900 K; the upper conduction valleys would about double $N_c$, with little effect on the density gain. The shear modulus of $200~\mathrm{eV/nm^3}$, or 32 GPa, is low for GaAs. An isotropic average of the room-temperature elastic constants is about 47 GPa, with a Poisson ratio of 0.24, and would raise the strain term from 0.044 to about 0.057 eV. The dopant's $\gamma$, $v$, $c_0$ and migration barrier are round choices and describe no particular element. The choice of $c_0$ matters for the density gain, because equation (\ref{conc}) assumes nondegenerate holes. For $c_0=10^{20}~\mathrm{cm^{-3}}$, Fermi--Dirac statistics with all acceptors ionised lower the gain at 1 nm from 2.8 to 1.9. The composition $DX$ is also a model: zinc, for example, forms $\mathrm{Zn_3As_2}$. Equation (\ref{gt}) still holds for such a compound if $v$ is the volume per dopant atom. The result is sensitive to the interface energy. At fixed radius $\Delta\mu$ is linear in $\gamma$, but at fixed $L$ equation (\ref{hold}) varies as $\gamma^{3/2}$, so a 20\% larger $\gamma$ raises $\Delta\mu_{\rm hold}$ by 31\%. A migration barrier higher by 0.5 eV lowers $L$ by 6.4 and raises $\Delta\mu_{\rm hold}$ by 7\%. Real films also contain surfaces and extended defects, which break the assumption of homogeneous nucleation; the cap model shows how this can move the result from 0.24 to about 0.1 eV.

For these parameters, an excess of 0.16 eV above the bulk limit can be held for the hour if all precipitates are smaller than 1 nm by several times the fluctuation width of 0.06 nm, and defects do not nucleate new ones. The margin needed grows with the number of precipitates. One that lies three widths below 1 nm still grows with a probability of about $3\times10^{-5}$; if 1\% of the dopant in the film sits in such precipitates, about five widths, or a radius near 0.7 nm, are needed before fewer than one grows. With a planar defect of the kind considered above, the estimate is about 0.08 to 0.10 eV, depending on the shape of the nucleus. The reservoirs were held fixed throughout. In a closed sample, growing precipitates consume dopant and $\Delta\mu$ falls towards the bulk limit. The numerical output lists the inputs and intermediate values.

\section*{Computed results}
\begin{verbatim}
interface energy: 2.00 eV/nm^2 = 0.320 J/m^2
precipitate volume per dopant: 0.040 nm^3
temperature: 900 K; kT: 0.07756 eV
excess times radius: 0.160 eV nm = 1.60 eV angstrom
radius 1.0 nm: excess 0.1600 eV; dopants 104.7
  barrier 8.378 eV = 108.0 kT
  concentration gain: fixed Fermi level 7.870, neutrality 2.812
radius 2.0 nm: excess 0.0800 eV; dopants 837.8
  barrier 33.510 eV = 432.1 kT
  concentration gain: fixed Fermi level 2.805, neutrality 1.678
radius 5.0 nm: excess 0.0320 eV; dopants 13090.0
  barrier 209.440 eV = 2700.5 kT
  concentration gain: fixed Fermi level 1.511, neutrality 1.230
band gap: 1.10 eV; Nc: 2.0e+18 cm^-3; Nv: 4.0e+19 cm^-3
intrinsic carrier density: 7.442e+15 cm^-3
dopant density at bulk limit: 1.00e+17 cm^-3
dopant density at 1 nm limit: 2.812e+17 cm^-3
attempt rate: 1.0e+13 1/s; migration barrier: 1.50 eV
jump rate: 3.984e+04 1/s; hold time: 3600 s
film volume: 1.0e+17 nm^3
logarithm L: 48.72; allowed barrier: 3.778 eV
no nuclei: critical radius 0.672 nm; excess 0.2383 eV
  dopants in nucleus: 31.7
  concentration gain, neutrality: 4.658
  excess from sum over cluster sizes: 0.2320 eV
planar defect, contact angle 60 degrees: barrier factor 0.15625
  critical radius 1.699 nm; excess 0.0942 eV
Neglected effects at radius 1 nm:
  cube/sphere excess at equal volume: 1.2407
  curvature length 0.10 nm: excess 0.1440 eV
  host pair volume: 0.045 nm^3; linear misfit: -3.85 %
  shear modulus: 200 eV/nm^3; Poisson ratio: 0.30
  full coherent strain adds: 0.0440 eV
  gain with Fermi-Dirac holes: 2.8098
  acceptor level: 0.030 eV; degeneracy factor: 4
  gain with neutral acceptors too: 2.8829
\end{verbatim}
